Gamma and L confinement in a germanium (001) quantum well

**Problem**

An unstrained germanium layer of width W = 10 nm is grown along [001], which is taken as the z axis. Treat it as an infinite well: the envelope function of a conduction electron vanishes at z = 0 and z = W. Both sets of valleys are parabolic. Use these rough room-temperature parameters, with masses in units of the free-electron mass m0:

- zone-centre (Gamma) valley: m_Γ = 0.040, band edge 0.80 eV above the valence band;
- L valleys: longitudinal mass m_l = 1.6 along a <111> axis, transverse mass m_t = 0.080, band edge 0.66 eV above the valence band.

Find the confinement energy of the lowest level in each kind of valley, measured from that valley's own bulk edge. Show that confinement increases the energy separating the two conduction minima, find by how much, and state the condition on the masses for this to happen.

**A tempting solution**

In an infinite well the lowest level is E = ħ²π²/(2 m m0 W²), where m is the mass for motion along z. For m = 1,

ħ²π²/(2 m0 W²) = π² × 0.03810 eV nm² / (10 nm)² = 3.760 meV.

The Gamma mass is isotropic, so E_Γ = 3.760 meV / 0.040 = 94.0 meV.

An L valley is an ellipsoid whose axis n makes the same angle with x, y and z, so n_z² = 1/3. Its mass tensor is m_l along n and m_t across it:

M = m_t I + (m_l − m_t) n nᵀ.

For motion along z, take the zz element:

M_zz = m_t + (m_l − m_t)/3 = (m_l + 2m_t)/3 = (1.6 + 0.16)/3 = 0.587.

This gives E_L = 3.760 meV / 0.587 = 6.4 meV, and the separation of the minima grows by 94.0 − 6.4 = 87.6 meV.

**Where it fails**

The Gamma energy is right and M_zz is correctly computed, but M_zz is not the mass that governs confinement.

The mass tensor relates wave vector to velocity by ħk = m0 M v, and the kinetic energy is (m0/2) v·M·v. The element M_zz therefore belongs to an electron whose velocity points along z. Such an electron has an in-plane wave vector, because M is not diagonal in these axes:

k_x = (m0/ħ) M_xz v_z, with M_xz = (m_l − m_t) n_x n_z ≠ 0,

and similarly for k_y. When it bounces off a wall and v_z changes sign with the velocity still along z, k_x and k_y would have to change sign too. A flat wall is uniform in x and y, so it conserves the in-plane wave vector. The assumed motion cannot form a standing wave.

What a flat well holds fixed is k_x and k_y, not the direction of the velocity. The energy must therefore be written in terms of k, which calls for the inverse mass tensor. Its zz element is not 1/M_zz when the ellipsoid is tilted.

**The correct L level**

Resolve k into a part along n and a part across it. The energy above the L edge is

E(k) = (ħ²/2m0) [ (n·k)²/m_l + (k² − (n·k)²)/m_t ] = (ħ²/2m0) k·w·k,

w = I/m_t + (1/m_l − 1/m_t) n nᵀ.

Here k is measured from the L point. With n_z² = 1/3,

w_zz = 1/m_t + (1/m_l − 1/m_t)/3 = (1/m_l + 2/m_t)/3.

Only n_z² enters, so all four L valleys have the same w_zz and their levels are degenerate in this model. For zero in-plane wave vector the envelope f(z) obeys

−(ħ²/2m0) w_zz f″ = E f, f(0) = f(W) = 0.

The solution that vanishes at z = 0 is sin(kz). The condition at z = W requires kW to be a multiple of π, and the lowest non-zero solution has k = π/W. Hence

E_L = ħ²π²/(2 m_z m0 W²), with 1/m_z = w_zz.

It remains to show that zero in-plane wave vector gives the bottom of the subband, since the tilt couples k_z to k_x and k_y. Let K = (k_x, k_y), let w_par be the in-plane 2 × 2 block of w, and let u = (w_xz, w_yz). Put b = u·K and q = −i d/dz. The Hamiltonian is

H = (ħ²/2m0) [ w_zz q² + 2bq + K·w_par·K ].

Write the envelope as F(z) = exp(−ibz/w_zz) f(z). Differentiating the phase factor replaces q acting on F by q − b/w_zz acting on f, so the first two terms become

w_zz (q − b/w_zz)² + 2b (q − b/w_zz)
= w_zz q² − 2bq + b²/w_zz + 2bq − 2b²/w_zz
= w_zz q² − b²/w_zz.

The cross term has gone. The phase factor never vanishes, so f obeys the same wall conditions as F, and the lowest level is

E(K) = E_L + (ħ²/2m0) K·S·K, S = w_par − u uᵀ/w_zz.

The quantity K·S·K is the value of the full form k·w·k at the real wave vector (K, −b/w_zz). Since w is positive definite, K·S·K is positive for every K ≠ 0. The minimum is at K = 0, the projection of the L point on the plane of the well, and its energy is E_L.

As a numerical test, H was diagonalized by finite differences with 399 interior points for the valley along [111], at K = (0.2, 0.1) and (−0.1, 0.15) nm⁻¹. The lowest levels agreed with E(K) to within 0.01 meV.

**Numbers for the ideal well**

The L mass along [001] follows from

1/m_z = (1/1.6 + 2/0.080)/3 = (0.625 + 25)/3 = 8.54, so m_z = 0.117.

The transverse masses dominate because inverse masses are being averaged. The two confinement energies are

E_Γ = 3.760 meV / 0.040 = 94.0 meV,
E_L = 3.760 meV / 0.1171 = 32.1 meV.

The tempting solution made the L energy too small by a factor of about five.

In the bulk the Gamma edge lies D0 = 0.80 − 0.66 = 0.14 eV above the L edge. Each edge moves up by its own confinement energy, so the separation of the lowest levels is

D(W) = D0 + E_Γ − E_L = D0 + (ħ²π²/2m0W²)(1/m_Γ − 1/m_z).

The increase is 94.0 − 32.1 = 61.9 meV, and D = 140.0 + 61.9 = 201.9 meV, or 0.202 eV.

D separates the first Gamma level from the first L level; these need not be neighbours on the energy scale. The second L level has k = 2π/W and lies 4 × 32.1 = 128 meV above the bulk L edge, while the first Gamma level lies 234 meV above it.

**The condition, and a case that reverses the sign**

Count D as positive when the Gamma level lies above the L level, as it does in the bulk. Then D exceeds D0 if and only if 1/m_Γ > 1/m_z, that is

m_Γ < m_z = 3/(1/m_l + 2/m_t).

Germanium satisfies this with 0.040 against 0.117. The higher minimum has the lighter mass along z, so it is pushed up further.

The condition also shows why the choice of L mass matters for more than the size of the answer. Keep the width and the L masses, and imagine a Gamma mass of 1.5 m_z = 0.176. Then E_Γ = 32.1/1.5 = 21.4 meV, and the separation changes by 21.4 − 32.1 = −10.7 meV: it shrinks. With M_zz in place of m_z one would find 21.4 − 6.4 = +15.0 meV, which has the wrong sign. For germanium itself the tempting solution gets the sign right because 0.040 is smaller than both 0.117 and 0.587.

**Width and growth direction**

The increase varies as 1/W². At 20 nm it is 61.9/4 = 15.5 meV, and for a very wide well D returns to D0. Toward small W the formula grows without limit, but there its assumptions of parabolic bands and hard walls fail.

The growth direction enters through n_z². For a well of the same width grown along [111], one L valley has n_z² = 1 and mass m_l, so its level is 3.760/1.6 = 2.4 meV. The other three have n_z² = 1/9, which gives

w_zz = (1/9)/1.6 + (8/9)/0.080 = 11.18

and a level at 3.760 × 11.18 = 42.0 meV. The fourfold degeneracy is partly lifted: three valleys still share a level. Measured to the lowest L level, the separation now grows by 94.0 − 2.4, or about 92 meV.

**Correction for a nonparabolic Gamma valley**

A confinement energy of 94 meV is not small compared with the 0.80 eV direct gap Eg. A two-band model estimates the consequence. Let C and V be the conduction and valence envelopes, E the energy above the valence edge, and P the coupling constant:

E C = Eg C − P V′, E V = P C′.

The second equation gives V = P C′/E. Substituting this in the first and multiplying by E gives

E (E − Eg) C = −P² C″.

Put e = E − Eg and require C to vanish at the walls. Then C is again sin(πz/W), and e(e + Eg) = P²k² with k = π/W. At small k this reduces to e = P²k²/Eg, which must equal ħ²k²/(2m_Γ m0); this fixes P². Dividing by Eg,

e (1 + e/Eg) = E_Γ,

e = (Eg/2) [ √(1 + 4E_Γ/Eg) − 1 ] = 0.40 eV × (√1.470 − 1) = 85.0 meV.

The Gamma level drops by 9 meV, and the increase in separation becomes 52.9 meV. The condition C = 0 is the limit of a conduction step much larger than any valence step. In a two-band model the hard-wall limit is not unique: equal and very large steps in both bands would give about 61 meV instead of 85.0 meV.

**Correction for finite barriers**

Now let the conduction edge rise by a barrier height B outside the well, with no step in the valence edge. The relation V = P C′/E then has the same form on both sides of the interface, so C and C′ are both continuous. The lowest state is even about the centre of the well: a cosine inside, and a decaying exponential with constant κ outside. Matching C′/C at the interface gives k tan(kW/2) = κ. The same mass applies on both sides, so κ/k = √((B − e)/e), and

kW/2 = arctan √((B − e)/e), k² = (2m0/ħ²) m_Γ (1 + e/Eg) e.

With the principal value of the arctangent, the left side rises with e and the right side falls, so there is one root, the lowest level. Any higher even levels belong to other branches of the tangent. For a parabolic valley the factor 1 + e/Eg is dropped, and for L the mass is m_z.

With rough barriers of 0.40 eV for Gamma and 0.10 eV for L, the parabolic levels are 54.3 meV and 17.1 meV, and the increase is 37.2 meV. These parabolic values assume the well masses in the barrier as well; a heavier barrier Gamma mass of 0.060, with C′/m continuous, would lower the Gamma level to 49.5 meV. Including Gamma nonparabolicity as well lowers the Gamma level to 51.8 meV. The increase is then 34.7 meV and the separation 174.7 meV. These two values assume no valence step. In a SiGe barrier the valence edge lies lower than in germanium; a step of 0.1 eV would lower the Gamma level, and with it the increase, by about a further 1 meV in this two-band model.

The sign survives for these barriers, but the mass condition alone no longer guarantees it. As W tends to zero the left side of the matching condition vanishes, so e must tend to B: each level approaches the top of its own barrier. The change in separation then tends to the difference of the two barrier heights, here 0.40 − 0.10 = +0.30 eV. It would be negative if the L barrier were the higher one.

**Beside a real germanium well**

The masses and edges are rough values for germanium at room temperature, and the barriers are rough values meant for a germanium-rich SiGe alloy. Of the effects estimated here, barrier penetration is the largest: it takes the increase from 61.9 to 37.2 meV. A Gamma mass larger by 10% would lower the ideal Gamma energy by about 9 meV. Two smaller effects have been estimated only in scale. Nonparabolicity of the L valley is of order E_L²/(2.0 eV) = 0.5 meV, where 2.0 eV is the rough direct gap at L. Mixing between L valleys that share an in-plane wave vector is taken to be of the order of the shift caused by changing W by half a lattice constant, 2E_L × 0.283/10 = 1.8 meV. SiGe barriers can also strain the germanium, because their unstrained lattice constant is smaller, and strain moves the band edges themselves; that shift is outside this problem and is not included in any number here.

At 300 K the thermal energy is 25.9 meV. For a nondegenerate electron gas in equilibrium, the occupation of a state at the Gamma minimum relative to one at the L minimum falls below its bulk value by the factor exp(−61.9/25.9), about 0.09, in the ideal well, or about 0.26 with finite barriers and nonparabolicity. These factors compare single states. The ratio of total populations also depends on the densities of states, which confinement changes.

Germanium has a third set of conduction minima, the Delta valleys, roughly 190 meV above the L edge. The two whose long axis lies along [001] have a mass of about 0.95 along z, and hard walls raise them only to 194 meV. The ideal Gamma level, at 234 meV on the same scale, lies above them, so in the ideal well Gamma is not the second-lowest set of valleys. With finite barriers and nonparabolicity the Gamma level is at 192 meV, but the hard-wall Delta value is not the right comparison. The gap to Delta in germanium-rich SiGe is close to that in germanium, so a valence step of 0.1 eV places the barrier's Delta edge roughly 0.1 eV below the germanium one, some 50 to 100 meV above the germanium L edge. Without strain, the lowest Delta states then lie mainly in the barrier and well below the Gamma level; strain splits and shifts them. The separation between Gamma and L is unaffected by this, but a count of the electrons outside the L valleys would have to include Delta.

The main computed values are collected in the numerical output below.

Table of computed values

```
INPUTS (rough germanium values)
Well width: 10.0 nm
Gamma mass: 0.040 m0
L longitudinal mass: 1.60 m0
L transverse mass: 0.080 m0
Bulk Gamma gap: 0.80 eV
Bulk L gap: 0.66 eV
IDEAL WELL
hbar^2/(2 m0): 0.03810 eV nm^2
Wave number pi/W: 0.3142 1/nm
Level for mass m0: 3.760 meV
L mass along [001]: 0.1171 m0
Gamma confinement energy: 94.0 meV
L confinement energy: 32.1 meV
Bulk Gamma-L separation: 140.0 meV
Increase of separation: 61.9 meV
Confined Gamma-L separation: 201.9 meV
Confined Gamma-L separation: 0.202 eV
Grid shift, Gamma level, step halved: 0.00036 meV
NEGLECTED EFFECTS
Gamma level, nonparabolic, hard walls: 85.0 meV
Increase, nonparabolic, hard walls: 52.9 meV
Rough Gamma barrier: 0.40 eV
Rough L barrier: 0.10 eV
Gamma level, finite barrier, parabolic: 54.3 meV
L level, finite barrier: 17.1 meV
Increase, finite barriers, parabolic: 37.2 meV
Gamma level, finite and nonparabolic: 51.8 meV
Increase, finite and nonparabolic: 34.7 meV
Separation, finite and nonparabolic: 174.7 meV
Grid shift, finite two-band, step halved: 0.00253 meV
Rough direct gap at L: 2.0 eV
L nonparabolicity scale: 0.5 meV
Rough lattice constant: 0.566 nm
L valley-mixing scale: 1.8 meV
Temperature: 300 K
Thermal energy: 25.9 meV
Boltzmann factor of ideal increase: 0.091
Boltzmann factor, finite and nonparabolic: 0.261
THIRD SET OF VALLEYS (heights above bulk L edge)
Rough bulk Delta edge: 190 meV
Rough Delta longitudinal mass: 0.95 m0
Delta level, hard walls: 194 meV
Gamma level, ideal: 234 meV
Gamma level, finite and nonparabolic: 192 meV
```
